# Largest remanence of a randomly oriented tetragonal ferroelectric ceramic: test program

```python
"""
Result under test: a random ceramic of tetragonal ferroelectric grains, each
a single domain along the one of its six polar axes nearest the field, has
    Pr / Ps = <m> = (3 sqrt(2)/pi) arctan(1/sqrt(2)) = 0.831...
Ps : spontaneous polarization (single crystal, along its polar axis)
Pr : remanent polarization of the ceramic along the former field direction
n  : unit vector of the field in the crystal frame, uniform on the sphere
m  : max(|nx|, |ny|, |nz|), cosine of the angle from field to nearest axis
Grains are independent and keep their poled state at zero field.
Polarization induced by fields between grains, which can raise Pr above
this value in a real ceramic, is left out.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.integrate import dblquad, quad
from scipy.optimize import linprog
from scipy.spatial.transform import Rotation

# Derived closed forms
face_integral = 2 * np.sqrt(2) * np.arctan(1 / np.sqrt(2))
mean_m = 6 / (4 * np.pi) * face_integral
mean_m2 = 1 / 3 + 2 / (np.sqrt(3) * np.pi)

# Full-sphere midpoint quadrature, directly from the definition of m
n_z, n_phi = 1600, 1600
z = (-1 + (2 * np.arange(n_z) + 1) / n_z)[:, None]
phi = (2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi)[None, :]
s = np.sqrt(1 - z**2)
m_grid = np.maximum(np.abs(z), s * np.maximum(abs(np.cos(phi)),
                                             abs(np.sin(phi))))
sphere_m = m_grid.mean()
sphere_m2 = (m_grid**2).mean()
sphere_m4 = (m_grid**4).mean()
# Kinks of m limit the midpoint rule to an error of order step squared.
assert abs(sphere_m - mean_m) < 1e-5
assert abs(sphere_m2 - mean_m2) < 1e-5

# Integrals over one projected cube face, and the two one-variable steps
face_num = dblquad(lambda v, u: (1 + u*u + v*v)**-2, -1, 1, -1, 1)[0]
face2_num = dblquad(lambda v, u: (1 + u*u + v*v)**-2.5, -1, 1, -1, 1)[0]
assert abs(face_num - face_integral) < 1e-8
assert abs(6 / (4 * np.pi) * face2_num - mean_m2) < 1e-8
for angle in (0.1, 0.4, 0.7):
    radial = quad(lambda q: q / (1 + q*q)**2, 0, 1 / np.cos(angle))[0]
    assert abs(radial - 0.5 / (1 + np.cos(angle)**2)) < 1e-10
angular = quad(lambda a: 1 / (1 + np.cos(a)**2), 0, np.pi / 4)[0]
assert abs(angular - np.arctan(1 / np.sqrt(2)) / np.sqrt(2)) < 1e-10

# Antiderivative used for the second moment
u, v = sp.symbols("u v", real=True)
r = sp.sqrt(1 + u**2 + v**2)
F = (sp.atan(u*v/r) + u*v/r * (1/(1 + u**2) + 1/(1 + v**2))) / 3
mixed = sp.lambdify((u, v), sp.diff(F, u, v), "numpy")
for a, b in ((0.2, 0.7), (-0.5, 0.9), (0.8, 0.3)):
    assert abs(mixed(a, b) - (1 + a*a + b*b)**-2.5) < 1e-11

# Explicit random grains: matrix columns are crystal axes in the lab frame
rng = np.random.default_rng(12345)
n_grains = 300000
axes = Rotation.from_quat(rng.normal(size=(n_grains, 4))).as_matrix()
along = axes[:, 2, :]                    # field is along laboratory z
index = np.arange(n_grains)
nearest = np.argmax(np.abs(along), axis=1)
sign = np.sign(along[index, nearest])
pol = sign[:, None] * axes[index, :, nearest]
pol_mean = pol.mean(axis=0)
pol_error = pol.std(axis=0) / np.sqrt(n_grains)
assert np.all(np.abs(pol_mean - [0, 0, mean_m]) < 5 * pol_error)

# Only 180-degree reversals: each grain keeps one randomly oriented axis
only180 = np.abs(along[:, 0])
only180_error = only180.std() / np.sqrt(n_grains)
factor180 = quad(lambda c: c, 0, 1)[0]   # |cosine| is uniform on (0, 1)
assert abs(only180.mean() - factor180) < 5 * only180_error

# No mixture of the six domain types beats the nearest-axis choice
for g in range(20):
    six = np.concatenate([along[g], -along[g]])
    best = linprog(-six, A_eq=np.ones((1, 6)), b_eq=[1], bounds=(0, 1))
    assert best.success and abs(-best.fun - pol[g, 2]) < 1e-8

# Rough typical parameters of barium titanate ceramic near room temperature
Ps = 26.0                # uC/cm2
Ec = 5.0                 # kV/cm, coercive field
E_pole = 20.0            # kV/cm
eps_r = 1500.0           # relative permittivity
c_over_a = 1.01
young = 110.0            # GPa
poisson = 0.3
coercive_stress = 40.0   # MPa
porosity = 0.05
pyro = 0.02              # uC/(cm2 K), assumed |dPs/dT| in a grain, perhaps low
delta_T = 10.0           # K
resistivity = 1e11       # ohm cm
frequency = 1.0          # Hz
area = 1.0               # cm2

Pr = mean_m * Ps
charge = 2 * Pr * area

# Finite poling field, simple model: 90- and 180-degree switching both need
# an energy gain of at least 2 Ps Ec. A higher threshold for 90-degree
# switching alone could lower the remanence strongly.
start_axis = rng.integers(0, 3, n_grains)
start_sign = rng.choice([-1, 1], n_grains)
start = start_sign * along[index, start_axis]


def threshold_poling(field_ratio):
    """Mean factor and fraction of grains left off their nearest axis."""
    switched = field_ratio * (pol[:, 2] - start) >= 2
    final = np.where(switched, pol[:, 2], start)
    return final.mean(), np.mean(final < pol[:, 2] - 1e-12)


factor_finite, stuck = threshold_poling(E_pole / Ec)
assert factor_finite < mean_m
assert abs(threshold_poling(1e4)[0] - mean_m) < 5 * pol_error[2] + 1e-6

# Self-field of a lone sphere: surface-charge integral gives one third.
# Fields from misfitting neighbours are left out; they can make the
# longitudinal field in a polycrystal several times larger.
sphere_factor = quad(lambda c: c * c / 2, -1, 1)[0]
assert abs(sphere_factor - 1 / 3) < 1e-12
std_m = np.sqrt(mean_m2 - mean_m**2)
transverse = np.sqrt(1 - mean_m2)
trans_sample = np.sqrt(np.mean(pol[:, 0]**2 + pol[:, 1]**2))
assert abs(trans_sample - transverse) < 2e-3  # sampling noise
# 1 uC/cm2 = 0.01 C/m2 and 1 kV/cm = 1e5 V/m
field_unit = Ps * 0.01 / (3 * epsilon_0 * eps_r) / 1e5
E_dep_long = std_m * field_unit
E_dep_trans = transverse * field_unit

# Strain of poled grains, relative to equal populations of the three axes
S0 = c_over_a - 1
strain_mean = S0 * (mean_m2 - 1 / 3)
strain_tensor_zz = S0 * (pol[:, 2]**2 - np.mean(along**2, axis=1))
assert abs(strain_tensor_zz.mean() - strain_mean) < 2e-3 * S0
std_m2 = np.sqrt(sphere_m4 - sphere_m2**2)
strain_spread = S0 * std_m2
stress = young * 1e3 / (1 + poisson) * strain_spread

# Twin axes: reflect the polar axis in the wall trace (a, c)
tilt = np.pi / 2 - 2 * np.arctan(1 / c_over_a)
wall = np.array([1, c_over_a]) / np.hypot(1, c_over_a)
polar = np.array([0.0, 1.0])
twin = 2 * wall * (wall @ polar) - polar
assert abs(np.arccos(twin @ polar) - (np.pi / 2 - tilt)) < 1e-12

# Ohmic leakage under a triangular field: half the charge of one half-cycle
leak = E_pole * 1e3 / (8 * frequency * resistivity) * 1e6
t = np.linspace(0, 0.5 / frequency, 2001)
tri = E_pole * 1e3 * (1 - np.abs(4 * frequency * t - 1))
leak_num = 0.5 * np.sum((tri[1:] + tri[:-1]) / 2 * np.diff(t))
leak_num *= 1e6 / resistivity
assert abs(leak_num / leak - 1) < 1e-6

print("AVERAGE OVER GRAINS (dimensionless unless stated)")
print(f"face integral, closed form          {face_integral:.6f}")
print(f"face integral, quadrature           {face_num:.6f}")
print(f"Pr/Ps, closed form                  {mean_m:.6f}")
print(f"Pr/Ps, sphere quadrature            {sphere_m:.6f}")
print(f"Pr/Ps, random grains                {pol_mean[2]:.5f}")
print(f"standard error, random grains       {pol_error[2]:.5f}")
print(f"transverse mean x, random grains    {pol_mean[0]:.5f}")
print(f"transverse mean y, random grains    {pol_mean[1]:.5f}")
print(f"transverse standard error           {pol_error[0]:.5f}")
print(f"number of random grains             {n_grains}")
print(f"mean of m squared, closed form      {mean_m2:.6f}")
print(f"mean of m squared, quadrature       {sphere_m2:.6f}")
print(f"standard deviation of m             {std_m:.4f}")
print(f"rms transverse polarization / Ps    {transverse:.4f}")
print(f"factor with 180-degree only         {factor180:.4f}")
print(f"same, random grains                 {only180.mean():.4f}")
worst = np.degrees(np.arccos(1 / np.sqrt(3)))
assert m_grid.min() >= 1 / np.sqrt(3) - 1e-12
assert m_grid.min() < 1 / np.sqrt(3) + 5e-3
print(f"largest angle to nearest axis       {worst:.2f} deg")
print("BARIUM TITANATE CERAMIC, ROUGH INPUTS")
print(f"spontaneous polarization            {Ps:.1f} uC/cm2")
print(f"coercive field                      {Ec:.1f} kV/cm")
print(f"poling and loop field amplitude     {E_pole:.1f} kV/cm")
print(f"relative permittivity               {eps_r:.0f}")
print(f"c/a                                 {c_over_a:.3f}")
print(f"Young modulus                       {young:.0f} GPa")
print(f"Poisson ratio                       {poisson:.2f}")
print(f"ferroelastic coercive stress        {coercive_stress:.0f} MPa")
print(f"porosity                            {100*porosity:.1f} %")
print(f"assumed |dPs/dT| within a grain     {pyro:.3f} uC/(cm2 K)")
print(f"temperature change                  {delta_T:.0f} K")
print(f"resistivity                         {resistivity:.1e} ohm cm")
print(f"loop frequency                      {frequency:.1f} Hz")
print(f"electrode area                      {area:.1f} cm2")
print("RESULTS AND NEGLECTED EFFECTS")
print(f"maximum remanence                   {Pr:.2f} uC/cm2")
print(f"maximum remanence, SI               {Pr*0.01:.4f} C/m2")
print(f"remanence, 180-degree only          {factor180*Ps:.2f} uC/cm2")
print(f"charge on reversal, 2 Pr A          {charge:.2f} uC")
print(f"finite-field factor, threshold      {factor_finite:.3f}")
print(f"finite-field remanence              {factor_finite*Ps:.2f} uC/cm2")
print(f"grains not on nearest axis          {100*stuck:.1f} %")
print(f"lone-sphere field, longitudinal     {E_dep_long:.1f} kV/cm")
print(f"lone-sphere field, transverse       {E_dep_trans:.1f} kV/cm")
print(f"ideal mean poling strain            {100*strain_mean:.3f} %")
print(f"std. dev. of longitudinal strain    {100*strain_spread:.3f} %")
print(f"clamped stress, longitudinal part   {stress:.0f} MPa")
print(f"remanence, dilution by pores only   {Pr*(1-porosity):.2f} uC/cm2")
print(f"twin-axis tilt                      {np.degrees(tilt):.3f} deg")
print(f"bound on factor change from tilt    {tilt:.4f}")
print(f"remanence change from temperature   {mean_m*pyro*delta_T:.3f} uC/cm2")
print(f"false remanence from leakage        {leak:.4f} uC/cm2")
print("no test failed")
```

Printed output:

```
AVERAGE OVER GRAINS (dimensionless unless stated)
face integral, closed form          1.740840
face integral, quadrature           1.740840
Pr/Ps, closed form                  0.831190
Pr/Ps, sphere quadrature            0.831190
Pr/Ps, random grains                0.83101
standard error, random grains       0.00018
transverse mean x, random grains    0.00088
transverse mean y, random grains    -0.00012
transverse standard error           0.00071
number of random grains             300000
mean of m squared, closed form      0.700886
mean of m squared, quadrature       0.700886
standard deviation of m             0.1000
rms transverse polarization / Ps    0.5469
factor with 180-degree only         0.5000
same, random grains                 0.5006
largest angle to nearest axis       54.74 deg
BARIUM TITANATE CERAMIC, ROUGH INPUTS
spontaneous polarization            26.0 uC/cm2
coercive field                      5.0 kV/cm
poling and loop field amplitude     20.0 kV/cm
relative permittivity               1500
c/a                                 1.010
Young modulus                       110 GPa
Poisson ratio                       0.30
ferroelastic coercive stress        40 MPa
porosity                            5.0 %
assumed |dPs/dT| within a grain     0.020 uC/(cm2 K)
temperature change                  10 K
resistivity                         1.0e+11 ohm cm
loop frequency                      1.0 Hz
electrode area                      1.0 cm2
RESULTS AND NEGLECTED EFFECTS
maximum remanence                   21.61 uC/cm2
maximum remanence, SI               0.2161 C/m2
remanence, 180-degree only          13.00 uC/cm2
charge on reversal, 2 Pr A          43.22 uC
finite-field factor, threshold      0.788
finite-field remanence              20.50 uC/cm2
grains not on nearest axis          16.2 %
lone-sphere field, longitudinal     6.5 kV/cm
lone-sphere field, transverse       35.7 kV/cm
ideal mean poling strain            0.368 %
std. dev. of longitudinal strain    0.165 %
clamped stress, longitudinal part   140 MPa
remanence, dilution by pores only   20.53 uC/cm2
twin-axis tilt                      0.570 deg
bound on factor change from tilt    0.0100
remanence change from temperature   0.166 uC/cm2
false remanence from leakage        0.0250 uC/cm2
no test failed
```
